# Two derivations of the Child-Langmuir law for an ion sheath

## Result and conventions

A planar sheath of thickness $s$ carries a steady current density $J$ of singly charged positive ions of mass $M$ to a wall. If the voltage across the sheath is $V$, then

$$J=\frac49\,\varepsilon_0\sqrt{\frac{2e}{M}}\;\frac{V^{3/2}}{s^2}. \tag{1}$$

The law holds under these conditions:

- ions enter at the sheath edge with negligible speed and make no collisions;
- none are created or lost inside the sheath;
- the sheath contains no electrons;
- the electric field vanishes at the edge.

The last condition is separate from the others: cold, collisionless ions do not by themselves fix equation (1).

The edge is at $x=0$ and the wall at $x=s$. The potential $\phi$ is zero at the edge and $-V$ at the wall. It is convenient to use $U=-\phi$, which rises from $0$ to $V$. The field pointing towards the wall is $F=-d\phi/dx=dU/dx$, and $e>0$ is the elementary charge.

## First derivation: Poisson's equation in space

An ion starting at rest has converted potential energy $eU$ into kinetic energy when it reaches $x$:

$$\tfrac12Mu^2=eU,\qquad u=\sqrt{2eU/M}.$$

In a steady state without sources the current density $J=enu$ is the same at every $x$, so the ion density is

$$n=\frac{J}{eu}=\frac Je\sqrt{\frac{M}{2eU}}.$$

Poisson's equation is $\phi''=-en/\varepsilon_0$. With $U=-\phi$ the sign reverses:

$$U''=\frac{en}{\varepsilon_0}=K\,U^{-1/2},\qquad K=\frac{J}{\varepsilon_0}\sqrt{\frac{M}{2e}}. \tag{2}$$

Multiply by $U'$. The left side becomes $\frac{d}{dx}(\frac12U'^2)$ and the right side $\frac{d}{dx}(2KU^{1/2})$. Integrating from the edge, where $U=0$ and $U'=F_0$, gives

$$U'^2=F_0^2+4K\,U^{1/2}. \tag{3}$$

Now set $F_0=0$. Since $U''>0$, $U'$ grows from zero and is positive, so the positive root applies:

$$U'=2K^{1/2}U^{1/4}\quad\Rightarrow\quad U^{-1/4}\,dU=2K^{1/2}\,dx .$$

Integrating from the edge gives

$$\tfrac43U^{3/4}=2K^{1/2}x. \tag{4}$$

At the wall, $U=V$ and $x=s$. Squaring gives $\frac{16}{9}V^{3/2}=4Ks^2$, hence $K=\frac49V^{3/2}/s^2$. From the definition of $K$, $J=\varepsilon_0K\sqrt{2e/M}$, which is equation (1).

Dividing (4) by its value at the wall gives the profile, and differentiation gives the field:

$$U=V\left(\frac xs\right)^{4/3},\qquad F(s)=\frac{4V}{3s}. \tag{5}$$

The wall field is one third larger than the mean field $V/s$. The density, proportional to $U''$, varies as $x^{-2/3}$. It diverges at the edge because the ions there are at rest, but its integral is finite: by Gauss's law the sheath holds a charge $\varepsilon_0F(s)$ per unit area.

Equation (3) also shows what the zero-field condition does. The thickness is

$$s=\int_0^V\frac{dU}{\sqrt{F_0^2+4KU^{1/2}}}.$$

This integral falls when either $F_0$ or $K$ rises. At fixed $V$ and $s$, a larger $F_0$ therefore requires a smaller $K$, and so a smaller $J$. Among ions starting at rest with $F_0\ge0$, equation (1) gives the largest current. In the opposite limit, $K\to0$, the field is uniform and $s=V/F_0$, whatever the small current may be.

## Second derivation: following one ion

Let $t$ be the time since an ion left the edge. The field in the sheath is steady, but the moving ion meets a changing field. Gauss's law, $dF/dx=en/\varepsilon_0$, gives along its path

$$\frac{dF}{dt}=u\frac{dF}{dx}=\frac{enu}{\varepsilon_0}=\frac{J}{\varepsilon_0}. \tag{6}$$

The right side is constant, so the ion feels a field that grows linearly in time. With $F=0$ at $t=0$, $F=Jt/\varepsilon_0$. Newton's law $M\,du/dt=eF$, with zero initial speed, then gives

$$u=\frac{eJ}{2M\varepsilon_0}t^2,\qquad x=\frac{eJ}{6M\varepsilon_0}t^3. \tag{7}$$

In the steady field of the sheath, an ion exactly at rest at the edge could also stay there. Equation (7) is the limit of a small entry speed $u_0$, which adds $u_0$ to $u$ and $u_0t$ to $x$; both additions vanish smoothly as $u_0\to0$.

The voltage passed by the ion is the integral of the field along its path:

$$U=\int F\,dx=\int_0^t Fu\,dt'=\int_0^t\frac{Jt'}{\varepsilon_0}\,\frac{eJt'^2}{2M\varepsilon_0}\,dt'=\frac{eJ^2t^4}{8M\varepsilon_0^2}.$$

Let the ion reach the wall at $t=\tau$. Then

$$V^{3/2}=\frac{e^{3/2}J^3\tau^6}{16\sqrt2\,M^{3/2}\varepsilon_0^3},\qquad s^2=\frac{e^2J^2\tau^6}{36M^2\varepsilon_0^2}.$$

In the ratio $\tau^6$ cancels:

$$\frac{V^{3/2}}{s^2}=\frac{36}{16\sqrt2}\,\frac{J}{\varepsilon_0}\sqrt{\frac Me}=\frac{9}{4\sqrt2}\,\frac{J}{\varepsilon_0}\sqrt{\frac Me}.$$

Solving for $J$ returns equation (1). Dividing $x$ by $u$ in (7) also gives the transit time,

$$\tau=\frac{3s}{u(s)}, \tag{8}$$

three times that of an ion moving at its final speed throughout.

## What each derivation assumes

Both use Gauss's law, a uniform steady current, a single ion speed at each position, and zero speed and field at the edge. They differ in how they use the mechanics, and so in what survives when an assumption is dropped.

The first route needs speed as a function of potential. Any further charge density that depends on $U$ alone can be added to (2), and multiplication by $U'$ still integrates the equation once. This suits electrons in thermal equilibrium. A drag force would break this route, because the speed would no longer follow from $U$.

The second route needs the current, not the energy. Equation (6) survives a drag force that acts equally on all ions at one place; only Newton's law changes. It also extends to a time-dependent sheath of ions. Charge conservation, $\partial(en)/\partial t+\partial J/\partial x=0$, combined with Gauss's law gives

$$\frac{\partial}{\partial x}\left(J+\varepsilon_0\frac{\partial F}{\partial t}\right)=0.$$

Along an ion path, $dF/dt=\partial F/\partial t+J/\varepsilon_0$, which is the total current density, displacement current included, divided by $\varepsilon_0$. That total is uniform in $x$. Electrons spoil the simplicity of this route, since their charge makes $dF/dt$ depend on position.

Neither derivation says which quantity is the cause. In front of a wafer the plasma supplies $J$, and the sheath adjusts its thickness: at fixed $J$, $s\propto V^{3/4}$. Raising the bias then widens the sheath without raising the ion current.

## A bias pulse on an oxide-covered wafer

A wafer carries a 100 nm SiO2 film. A negative pulse puts 200 V across the sheath, with $J=1$ mA/cm² (10 A/m²) and ions of mass 40 u. The factor $\sqrt{2e/M}$ is 2196 m/s per $\sqrt{\mathrm V}$, and $200^{3/2}=2828$, so

$$s^2=\frac{\frac49(8.854\times10^{-12})(2196)(2828)}{10}\ \mathrm{m^2}=2.44\times10^{-6}\ \mathrm{m^2},$$

and $s=1.56$ mm. The wall field is $4V/(3s)=1706$ V/cm. Ions arrive at 31.1 km/s with 200 eV, after a transit of $3s/u(s)=0.151$ µs.

Equation (2) was also integrated numerically with an entry energy of $10^{-6}$ eV, for (1 mA/cm², 200 V, 40 u), (1, 800, 40), (4, 200, 40) and (0.3, 500, 100). Inserting the resulting thicknesses in (1) reproduced the currents to within $2.1\times10^{-4}$ of their values. At 200 V and 1 mA/cm², an edge field of 20% of the ideal wall field reduced the thickness from 1.564 to 1.492 mm.

## Entry speed and electrons

Real ions enter with finite energy $eU_0$. Equation (2) becomes $U''=K(U+U_0)^{-1/2}$, and for zero edge field

$$U'^2=4K\left(\sqrt{U+U_0}-\sqrt{U_0}\right).$$

Put $w=\sqrt{U+U_0}$, $a=\sqrt{U_0}$ and $b=\sqrt{V+U_0}$. Since $dU=2w\,dw$ and $w=(w-a)+a$,

$$s=\frac1{\sqrt K}\int_a^b\frac{w\,dw}{\sqrt{w-a}}=\frac1{\sqrt K}\left[\tfrac23(b-a)^{3/2}+2a(b-a)^{1/2}\right].$$

For $a\ll b$ the bracket is $\frac23b^{3/2}(1-\frac{3a}{2b}+\frac{3a}{b})$ to first order. The thickness grows by the factor $1+\frac32\sqrt{U_0/V}$ at fixed $J$ and $V$.

To find $U_0$, let electrons of temperature $T_e$, expressed in volts, have density $n_0e^{-\eta}$, with $\eta=U/T_e$. Near the edge, ions entering at $u_0$ have density $n_0(1-\eta\,eT_e/Mu_0^2)$ to first order. The net charge is not negative there if $u_0\ge u_B=\sqrt{eT_e/M}$, the Bohm speed. Taking equality gives $U_0=T_e/2$. With $T_e=3$ V (3 eV), the entry energy is 1.5 eV. This alone raises the thickness to 1.76 mm, or 13%.

The electrons add a further correction. With $x$ in units of the Debye length $\lambda_D=\sqrt{\varepsilon_0T_e/(en_0)}$, Poisson's equation and its first integral are

$$\eta''=(1+2\eta)^{-1/2}-e^{-\eta},\qquad \eta'^2=2\left[\sqrt{1+2\eta}+e^{-\eta}-2\right].$$

For small $\eta$ the last expression tends to $\frac23\eta^3$. The distance $\int d\eta/\eta'$ then diverges at $\eta=0$, so this model has no sharp edge. Counting from $\eta=1$, where the electron density has fallen by a factor $e$, gives 1.92 mm, 23% above the simple law. This figure belongs to the chosen starting point: a smaller starting $\eta$ gives a larger excess, without bound as $\eta\to0$, and a larger one gives a smaller excess.

For large $\eta$, drop $e^{-\eta}$. The integral is the previous one with $a$ replaced by 2 and $w=\sqrt{1+2\eta}$, so the leading thickness ratio is $1+3/\sqrt{2V/T_e}$. It gives 1.067 at $V/T_e=1000$, where numerical integration gives 1.065. The law is approached slowly: an error of 1% in thickness needs $V/T_e$ near $4.5\times10^4$. In the example, inserting the thickness counted from $\eta=1$ in (1) would give only $(1.564/1.924)^2=0.66$ of the true model current.

## Charging of the film

A steady direct current cannot pass through an ideal insulator. Each arriving ion takes an electron from the surface, so a positive charge $\sigma$ per unit area builds up there at the rate $d\sigma/dt=J$. Gauss's law at the surface reads $\kappa\varepsilon_0E_{ox}=\varepsilon_0F(s)+\sigma$, with relative permittivity $\kappa=3.9$, a rough typical value. Initially $\sigma=0$ and $E_{ox}=1706/3.9=437$ V/cm, which puts 4.4 mV across the film. The sheath field itself is therefore harmless to this oxide; the accumulated charge can become harmful if the pulse is long. Neglecting the small change in $F(s)$,

$$\frac{dE_{ox}}{dt}=\frac{J}{\kappa\varepsilon_0}.$$

The substrate is assumed to supply electrons freely to its interface with the oxide, as a metal or n-type silicon can. Lightly doped p-type silicon in the dark would instead be depleted and take up part of the bias itself.

The film voltage reaches 1% of the bias, 2 V, after 69 µs. Ions at the Bohm speed, 2.69 km/s, cross the sheath thickness in 0.58 µs, an estimate of the time needed to establish the sheath. Between these times the steady law can be used with nearly constant $V$.

If the pulse lasts longer, electrons eventually tunnel from the substrate into the oxide. For a triangular barrier of height $W$, the tunnelling probability is $e^{-G}$, with

$$G(W)=\frac2\hbar\int_0^{W/eE_{ox}}\!\!\sqrt{2m(W-eE_{ox}x)}\,dx=\frac{4\sqrt{2m}\,W^{3/2}}{3\hbar eE_{ox}}.$$

In a zero-temperature electron gas, let $\epsilon$ be the depth of an electron's normal energy below the Fermi level. The transverse motion then offers $m_e\epsilon/(\pi\hbar^2)$ occupied states per area, spin included, and each carries current $e\,d\epsilon/(2\pi\hbar)$ towards the barrier. Hence

$$J_t=\frac{em_e}{2\pi^2\hbar^3}\int_0^\infty\epsilon\,e^{-G(W_0+\epsilon)}\,d\epsilon,$$

where the upper limit assumes a Fermi sea much deeper than the energy, about 0.1 eV here, over which $e^{-G}$ falls by a factor $e$. Here $W_0$ is the barrier counted from the Fermi level. A silicon surface differs from this model in two opposing ways. Its electron layer can be shallower than assumed, which reduces the current at fixed $W_0$. At fields near 10 MV/cm the layer is also quantised and degenerate, with its Fermi level a few tenths of an eV above the conduction-band edge, from which the Si/SiO2 offset of about 3.2 eV is counted; this lowers the barrier and raises the current. The value of $W_0$ below is therefore an effective parameter, and the model does not fix the sign of the net correction. With rough values $W_0=3.2$ eV and $m=0.42\,m_e$, $J_t$ equals the ion current at 9.97 MV/cm, close to the rough breakdown field of 10 MV/cm. The three-digit balance field is a model output, not a material limit of that accuracy. Since $G=25$ there, a tenfold change in $J$ moves it by about $2.3/25$, or 9%.

At 90% of balance, reached after 3.1 ms, the film holds 90 V. With the total bias and $J$ held fixed, 110 V remains across the sheath, and (1) gives $s=1.00$ mm. Plasma electrons with mean thermal speed $\bar v=\sqrt{8eT_e/(\pi m_e)}$ carry a current density $\frac14en_0\bar v\,e^{-V/T_e}$ to the surface, where $V$ is now the remaining 110 V. Divided by $J=en_0u_B$, this is about $10^{-14}$, so in this model it does not discharge the film.

## Comparison with plasma processing

The chosen pressure of 5 mTorr, bias and edge density of $2.3\times10^{10}$ cm⁻³ are in the rough range of low-pressure etching. With gas at 300 K and a rough cross-section of $5\times10^{-15}$ cm², the mean free path is 12.4 mm, and about 12% of ions collide in a 1.56 mm sheath. Thermal energy at the gas temperature, 0.026 eV, is small beside the entry energy. Entry speed and electrons together raise the initial thickness by 23% when it is counted from $\eta=1$. The later fall from 1.56 to 1.00 mm is calculated with the simple law, without these corrections, and comes from the film taking up part of the bias. With a radio-frequency bias at 13.56 MHz instead of a long pulse, the period is 0.074 µs, shorter than the ion transit, so inserting the instantaneous voltage in (1) is not justified. In a low-k film of the same thickness the voltage rises faster at the same $J$, in proportion to $1/\kappa$. Secondary electron emission, photoconduction and damage by plasma light are not included, nor are charge trapping, impact ionisation and wear-out in the oxide, which can matter at fields near 9 MV/cm. The numerical output gives the remaining intermediate values.

## Values computed for the example and the checks

```
Sheath voltage: 200 V
Ion current density: 1.00 mA/cm2
Ion mass: 40 u
Electron temperature: 3.0 eV
Gas pressure: 5.0 mTorr
Gas temperature: 300 K
Rough collision cross-section: 5.0e-15 cm2
Largest law deviation in 4 Poisson runs: 2.1e-04 (ratio)
Voltage exponent from Poisson runs: 1.4999
Thickness exponent from Poisson runs: -2.0000
Factor sqrt(2e/M): 2196.4 m/s per sqrt(V)
Sheath thickness, law: 1.564 mm
Sheath thickness, Poisson run: 1.564 mm
Voltage from edge to mid-sheath: 79.4 V
Field at wall: 1706 V/cm
Ion speed at wall: 31.06 km/s
Ion transit time: 0.151 us
Thickness, edge field 20% of law wall field: 1.492 mm
Bohm speed: 2.690 km/s
Ion entry energy at Bohm speed: 1.50 eV
Plasma density at edge: 2.32e+10 cm-3
Debye length: 0.0845 mm
Model density exceeds edge density below x = 0.040 mm
Thickness with entry energy only: 1.762 mm
Thickness with entry and electrons: 1.924 mm
Thickness ratio full/law at V/Te = 66.7: 1.2307
Thickness ratio full/law at V/Te = 1000.0: 1.0652
Thickness ratio full/law at V/Te = 100000.0: 1.0067
Ion mean free path: 12.4 mm
Fraction of ions colliding in sheath: 11.8 %
Thermal energy kT at gas temperature: 0.0259 eV
SiO2 film thickness: 100 nm
Rough SiO2 relative permittivity: 3.9
Initial film voltage: 4.37 mV
Initial film field: 4.37e-04 MV/cm
Sheath filling time s/Bohm speed: 0.58 us
Time to charge film by 1% of V: 69.1 us
Rough SiO2 barrier: 3.2 eV
Rough tunnelling mass: 0.42 electron masses
Rough SiO2 breakdown field: 10 MV/cm
Tunnel exponent at breakdown field: 25.3
Tunnel current there: 1.09 mA/cm2
Field where tunnelling balances ions: 9.97 MV/cm
90% of balance field: 8.97 MV/cm
Time to 90%, no leakage: 3.098 ms
Time to 90%, with tunnelling: 3.103 ms
Film voltage at 90%: 89.7 V
Sheath voltage left at 90%: 110.3 V
Sheath thickness at 90%, law: 1.001 mm
Plasma electron/ion current at 90%: 1.2e-14 (ratio)
```
